# Spectral asymmetry and baryon number of the hedgehog chiral bag: verification in Python

```python
# Hedgehog chiral bag: massless two-flavour quarks in a ball of radius R,
# boundary condition -i gamma.n psi = exp(i theta gamma5 tau.n) psi.
# Result under test: the vacuum baryon number -eta/2, where eta is the
# regulated sum of sign(E) exp(-t|E|) at t -> 0, equals
# (theta - sin theta cos theta)/pi for |theta| < pi/2, and the exterior
# field exp(i F tau.n), F(R)=theta, F(infinity)=0, carries the opposite.
# K = grand spin, par = +-1 parity label, energies in units hbar c / R.
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.special import spherical_jn, ive, k0
from scipy.integrate import quad
from scipy import constants as const

TOP = 90.0
STEP = 0.05
PAR = np.array([1.0, 1.0, -1.0, -1.0])
SIG = np.array([1.0, -1.0, 1.0, -1.0])


def secular(K, q, par, sig, theta):
    """Level condition at energy sig*q, q > 0."""
    c, s = np.cos(theta), np.sin(theta)
    j, jp = spherical_jn(K, q), spherical_jn(K + 1, q)
    if K == 0:
        return sig * c * jp - (par + s) * j
    jm = spherical_jn(K - 1, q)
    return c * (j*j - jp*jm) + sig * (par*j*(jm - jp) + s*j*j/q)


def levels(K, theta):
    """All signed levels with |E| < TOP and their parity labels."""
    q = np.arange(max(STEP, 0.5 * K), TOP + STEP / 2, STEP)
    f = secular(K, q[None, :], PAR[:, None], SIG[:, None], theta)
    row, col = np.nonzero(f[:, :-1] * f[:, 1:] < 0)
    lo, hi = q[col].copy(), q[col + 1].copy()
    par, sig, flo = PAR[row], SIG[row], f[row, col]
    for _ in range(32):
        mid = 0.5 * (lo + hi)
        same = secular(K, mid, par, sig, theta) * flo > 0
        lo = np.where(same, mid, lo)
        hi = np.where(same, hi, mid)
    return sig * 0.5 * (lo + hi), par


# Dirac matrices in the order chirality x spin x isospin
one = np.eye(2)
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]


def kron3(a, b, c):
    return np.kron(a, np.kron(b, c))


beta = kron3(pauli[0], one, one)
gamma5 = kron3(pauli[2], one, one)
gammas = [beta @ kron3(pauli[2], p, one) for p in pauli]
taus = [kron3(one, one, p) for p in pauli]
spin4 = [np.kron(p, one) for p in pauli]
singlet = np.array([0, 1, -1, 0], complex) / np.sqrt(2)


def chiral_matrix(angle, n):
    tn = sum(n[i] * taus[i] for i in range(3))
    return np.cos(angle) * np.eye(8) + 1j * np.sin(angle) * gamma5 @ tn


def helmholtz_fields(x, energy, K):
    """Grand-spin-K, l=K spin-isospin solutions of the wave equation."""
    r = np.linalg.norm(x)
    n = x / r
    f = spherical_jn(K, abs(energy) * r)
    P = Legendre.basis(K)
    first = f * P(n[2]) * singlet
    if K == 0:
        return first[:, None]
    turn = n[1] * spin4[0] - n[0] * spin4[1]
    second = f * P.deriv()(n[2]) * (turn @ singlet)
    return np.stack([first, second], axis=1)


directions = np.array([[0.3, 0.5, 0.8], [-0.7, 0.2, 0.4],
                       [0.1, -0.9, -0.3], [0.6, -0.4, -0.7]])
directions /= np.linalg.norm(directions, axis=1)[:, None]


def boundary_defect(energy, K, theta, h=1e-4):
    """Relative smallest singular value of the boundary mismatch."""
    blocks = []
    for n in directions:
        phi = helmholtz_fields(n, energy, K)
        sp = np.zeros_like(phi)
        for i in range(3):
            d = np.zeros(3)
            d[i] = h
            diff = (helmholtz_fields(n + d, energy, K)
                    - helmholtz_fields(n - d, energy, K)) / (2 * h)
            sp = sp - 1j * spin4[i] @ diff
        zero = np.zeros_like(phi)
        psi = np.block([[energy*phi + sp, zero], [zero, energy*phi - sp]])
        gn = sum(n[i] * gammas[i] for i in range(3))
        blocks.append((-1j * gn - chiral_matrix(theta, n)) @ psi)
    m = np.vstack(blocks)
    m = m / np.linalg.norm(m, axis=0)
    sv = np.linalg.svd(m, compute_uv=False)
    return sv[-1] / sv[0]


theta_main, theta_far = -1.0, -2.2

# Level condition against explicit eight-component spinors
worst_on, least_off, n_checked = 0.0, 1.0, 0
for K in (0, 1, 2):
    energies, _ = levels(K, theta_main)
    for e in energies[np.abs(energies) < 7]:
        worst_on = max(worst_on, boundary_defect(e, K, theta_main))
        least_off = min(least_off,
                        boundary_defect(e + 0.05, K, theta_main))
        n_checked += 1
assert n_checked > 15
assert worst_on < 1e-6 and least_off > 1e-4, (worst_on, least_off)


# Phase of the level condition on the imaginary energy axis
def phase(K, y, theta):
    """K=0: phase minus its limit at infinity; K>0: the phase itself."""
    y = max(y, 1e-6)
    c, s = np.cos(theta), np.sin(theta)
    if K == 0:
        w = 1 / np.tanh(y) - 1 / y
        return np.arctan(s/c * 2*w/(1 + w*w)) - np.arctan(s/c)
    nu = K + 0.5
    S = ive(nu - 1, y) / ive(nu, y) - nu / y
    A = 1 - (S - nu / y) * (S + nu / y)
    return -np.arctan(2*c*s*A/y / (4*S*S + c*c*A*A - s*s/y**2))


def contour_eta(K, t, theta):
    val = quad(lambda y: phase(K, y, theta), 0, np.inf, weight='sin',
               wvar=t, epsabs=1e-9, limlst=300, limit=200)[0]
    end = np.arctan(np.tan(theta)) if K == 0 else 0.0
    return -(2 / np.pi) * (2*K + 1) * (end + t * val)


# Direct regulated sums over the levels, sector by sector
times = np.linspace(0.25, 0.9, 14)
basis = np.stack([times**0, times, times**2, times**2 * np.log(times),
                  times**3, times**4], axis=1)


def limit_zero(values):
    return np.linalg.lstsq(basis, values, rcond=None)[0][0]


def sector_sums(theta):
    rows = []
    for K in range(int(TOP) + 1):
        e, _ = levels(K, theta)
        w = np.sign(e) * np.exp(-times[:, None] * np.abs(e))
        rows.append((2*K + 1) * w.sum(axis=1))
    return np.array(rows)


def winding(theta):
    return (theta - np.sin(theta) * np.cos(theta)) / np.pi


sums = {th: sector_sums(th) for th in (theta_main, theta_far)}
contour_rows = []
for K in (0, 1, 4):
    direct = sums[theta_main][K, 0]
    rotated = contour_eta(K, times[0], theta_main)
    contour_rows.append((K, direct, rotated))
    assert abs(direct - rotated) < 1e-5, (K, direct, rotated)

bag = {}
for th in sums:
    reduced = np.arctan(np.tan(th))
    b0 = -0.5 * limit_zero(sums[th][0])
    b1 = -0.5 * limit_zero(sums[th][1])
    brest = -0.5 * limit_zero(sums[th][1:].sum(axis=0))
    bag[th] = (b0, b1, brest, b0 + brest)
    assert abs(b0 - reduced / np.pi) < 3e-3, (th, b0)
    assert abs(b1) < 3e-3, (th, b1)
    assert abs(brest + np.sin(th)*np.cos(th)/np.pi) < 3e-3, (th, brest)
    assert abs(b0 + brest - winding(reduced)) < 3e-3

# Uniform large-K phase and the integral that gives the anomalous part
cs = np.sin(theta_main) * np.cos(theta_main)
uniform_error = 0.0
for K in (40, 80):
    nu = K + 0.5
    for x in (0.3, 1.0, 3.0):
        lead = -0.5 * cs * x * (1 + x*x)**-1.5 / nu**2
        rel = abs(phase(K, nu * x, theta_main) / lead - 1)
        assert rel < 5 / nu, (K, x, rel)
        if K == 80:
            uniform_error = max(uniform_error, rel)
tau0 = 0.7
sine_transform = quad(lambda x: x * (1 + x*x)**-1.5, 0, np.inf,
                      weight='sin', wvar=tau0, epsabs=1e-9,
                      limlst=300)[0]
assert abs(sine_transform - tau0 * k0(tau0)) < 1e-6
area = quad(lambda u: u * k0(u), 0, np.inf)[0]
assert abs(area - 1) < 1e-7

# Exterior charge from the third-order gradient term of -tr sign(H)/2
loop = quad(lambda q: q**3 / (q*q + 1)**4, 0, np.inf)[0]
loop *= 2 * np.pi**2 / (2 * np.pi)**3


def exterior_density(r, theta, h=1e-4):
    x = r * directions[0]

    def field(pt):
        rr = np.linalg.norm(pt)
        return chiral_matrix(theta / rr**2, pt / rr)
    V = np.zeros((8, 8), complex)
    for i in range(3):
        d = np.zeros(3)
        d[i] = h
        V += 1j * gammas[i] @ (field(x + d) - field(x - d)) / (2 * h)
    trace = np.trace(beta @ field(x) @ V @ V @ V)
    assert abs(trace.imag) < 1e-8
    return trace.real * loop / (2 * np.pi)


nodes, weights = leggauss(30)
u_nodes, u_weights = 0.5 * (nodes + 1), 0.5 * weights
outside = {}
for th in sums:
    outside[th] = sum(w * 4*np.pi * exterior_density(1/u, th) / u**4
                      for u, w in zip(u_nodes, u_weights))
    assert abs(outside[th] + winding(th)) < 1e-6, (th, outside[th])

total_main = bag[theta_main][3] + outside[theta_main]
total_far = bag[theta_far][3] + outside[theta_far]
assert abs(total_main) < 3e-3 and abs(total_far - 1) < 3e-3


# The K=0, par=+ level nearest zero carries the integer
def valence(theta):
    e, p = levels(0, theta)
    e = e[p > 0]
    return e[np.argmin(np.abs(e))]


v_main, v_far = valence(theta_main), valence(theta_far)
assert v_main > 0 > v_far
radius_fm = 1.0
hbarc = const.hbar * const.c / const.e * 1e9   # MeV fm

print("chiral angle theta: %.1f rad" % theta_main)
print("bag radius: %.1f fm" % radius_fm)
print("largest |E| kept: %.0f hbar c/R" % TOP)
print("spinor test, levels checked: %d" % n_checked)
print("  largest defect on a level: %.1e" % worst_on)
print("  smallest defect 0.05 hbar c/R off a level: %.1e" % least_off)
print("sector eta at t = %.2f R/(hbar c):" % times[0])
for K, direct, rotated in contour_rows:
    print("  K=%d: level sum %.6f, contour %.6f" % (K, direct, rotated))
print("all-sector eta(t) from levels, theta = %.1f:" % theta_main)
for i in (0, 5, 13):
    print("  t = %.2f: %.5f" % (times[i], sums[theta_main][:, i].sum()))
print("uniform phase, largest relative error at K=80: %.4f"
      % uniform_error)
print("sine transform at tau=0.7: %.6f" % sine_transform)
print("integral of tau K0(tau): %.6f" % area)
for th in sums:
    red = np.arctan(np.tan(th))
    b0, b1, brest, btot = bag[th]
    print("baryon numbers at theta = %.1f rad:" % th)
    print("  reduced angle: %.5f rad" % red)
    print("  K=0, extrapolated: %.4f; formula: %.5f" % (b0, red/np.pi))
    print("  K=1 alone, extrapolated: %.4f" % b1)
    print("  K>=1, extrapolated: %.4f; formula: %.5f"
          % (brest, -np.sin(th)*np.cos(th)/np.pi))
    print("  bag vacuum, extrapolated: %.4f; formula: %.5f"
          % (btot, winding(red)))
    print("  exterior, Dirac trace: %.5f; formula: %.5f"
          % (outside[th], -winding(th)))
    print("  vacuum + exterior, numerical: %.4f" % (btot + outside[th]))
print("with filled valence level at theta=%.1f: %.4f"
      % (theta_main, total_main + 1))
print("valence level at theta=%.1f: %.5f hbar c/R" % (theta_main, v_main))
print("  the same for the chosen radius: %.2f MeV"
      % (v_main * hbarc / radius_fm * 1e0 if hbarc > 1 else 0.0))
print("same level at theta=%.1f: %.5f hbar c/R" % (theta_far, v_far))
print("all good")
```

Printed output:

```
chiral angle theta: -1.0 rad
bag radius: 1.0 fm
largest |E| kept: 90 hbar c/R
spinor test, levels checked: 27
  largest defect on a level: 1.9e-08
  smallest defect 0.05 hbar c/R off a level: 1.4e-02
sector eta at t = 0.25 R/(hbar c):
  K=0: level sum 0.605338, contour 0.605338
  K=1: level sum -0.035180, contour -0.035180
  K=4: level sum -0.028422, contour -0.028422
all-sector eta(t) from levels, theta = -1.0:
  t = 0.25: 0.33881
  t = 0.50: 0.31960
  t = 0.90: 0.27679
uniform phase, largest relative error at K=80: 0.0098
sine transform at tau=0.7: 0.462364
integral of tau K0(tau): 1.000000
baryon numbers at theta = -1.0 rad:
  reduced angle: -1.00000 rad
  K=0, extrapolated: -0.3181; formula: -0.31831
  K=1 alone, extrapolated: 0.0016
  K>=1, extrapolated: 0.1445; formula: 0.14472
  bag vacuum, extrapolated: -0.1736; formula: -0.17359
  exterior, Dirac trace: 0.17359; formula: 0.17359
  vacuum + exterior, numerical: -0.0000
baryon numbers at theta = -2.2 rad:
  reduced angle: 0.94159 rad
  K=0, extrapolated: 0.2995; formula: 0.29972
  K=1 alone, extrapolated: -0.0017
  K>=1, extrapolated: -0.1512; formula: -0.15145
  bag vacuum, extrapolated: 0.1483; formula: 0.14827
  exterior, Dirac trace: 0.85173; formula: 0.85173
  vacuum + exterior, numerical: 1.0000
with filled valence level at theta=-1.0: 1.0000
valence level at theta=-1.0: 0.83815 hbar c/R
  the same for the chosen radius: 165.39 MeV
same level at theta=-2.2: -0.91978 hbar c/R
all good
```
